**Mean expansion orders of CT-HYB and CT-INT at half filling**

The program tests that the mean CT-HYB order is −Σₙ tr Δ(iωₙ)G(iωₙ) = −βE_hyb/2 and that the mean CT-INT order is βUN(δ² + 1/4 − D). Here Δ is the hybridization function, G the Green function, E_hyb the hybridization energy, β the inverse temperature, U the repulsion, N the number of interacting sites, D the double occupancy per site and δ the auxiliary shift. Order distributions are extracted from the partition function on the unit circle, and the program asserts that their means agree with thermal averages and, for CT-HYB, with imaginary-time and Matsubara sums. It also asserts agreement of low-order weights with independent formulas, nonnegative CT-INT weights for random configurations, and the weak- and strong-coupling limits. For an impurity with three bath sites at U = 4t and β = 10/t, the output gives orders of 3.75 per spin in CT-HYB and 15.2 in CT-INT with δ = 1/2. For this impurity the mean matrix sizes are equal near U = 1.4t for δ = 1/2. Counting determinant work alone, CT-INT is cheaper below this U and CT-HYB above; including the local trace of CT-HYB moves the cost tie to larger U. The cluster costs are operation-count estimates, not timings; at β = 10/t, with δ = 1/2 and the single-impurity orders assumed for every site, they favour CT-INT from N = 2, 3 and 4 for U = 2t, 4t and 8t. These sizes can shift with δ, with the orders of a coupled cluster and with the use of lattice symmetry.

## Numerical verification

```python
# Mean expansion orders of continuous-time quantum Monte Carlo solvers.
# Result under test (half filling, kB = hbar = 1, energies in units of hopping t):
#   CT-HYB: <k> = -sum_n tr Delta(i w_n) G(i w_n) = -beta E_hyb / 2
#   CT-INT: <k> = beta U N (delta^2 + 1/4 - D)
# beta: inverse temperature, U: repulsion, N: number of interacting sites,
# D: double occupancy per site, delta: auxiliary shift, Delta: hybridization.
# h denotes the CT-HYB order per spin divided by beta.
# Order distributions are Taylor coefficients of Z(lambda), where lambda
# multiplies the interaction vertex (CT-INT) or the counted hops from the
# impurity to the bath (CT-HYB), one per order; the coefficients are found
# from Z on the unit circle and divided by Z(1).
import numpy as np
from math import comb, factorial, log2, pi
from scipy.optimize import brentq

HOP = 1.0


class Chain:
    """Open chain in Fock space; spin-up modes come first, then spin-down."""

    def __init__(self, length):
        modes = 2 * length
        lower = np.array([[0.0, 1.0], [0.0, 0.0]])
        parity = np.diag([1.0, -1.0])
        self.c = []
        for m in range(modes):
            op = np.eye(1)
            for j in range(modes):
                factor = parity if j < m else lower if j == m else np.eye(2)
                op = np.kron(op, factor)
            self.c.append(op)
        num = [op.T @ op for op in self.c]
        one = np.eye(2 ** modes)
        self.one = one
        # out[spin][i] moves an electron from site i to site i+1
        self.out = [[-HOP * self.c[s * length + i + 1].T @ self.c[s * length + i]
                     for i in range(length - 1)] for s in range(2)]
        self.kin = sum(o + o.T for spin in self.out for o in spin)
        self.double = [num[i] @ num[i + length] for i in range(length)]
        self.inter = [(num[i] - one / 2) @ (num[i + length] - one / 2)
                      for i in range(length)]
        up = np.rint(np.diag(sum(num[:length]))).astype(int)
        down = np.rint(np.diag(sum(num[length:]))).astype(int)
        self.sectors = [np.where((up == a) & (down == b))[0]
                        for a in range(length + 1) for b in range(length + 1)]


def order_distribution(chain, fixed, counted, beta, points=128):
    """P(k) for the expansion of Tr exp(-beta(fixed + counted)) in counted."""
    blocks = [(fixed[np.ix_(s, s)], counted[np.ix_(s, s)]) for s in chain.sectors]
    ground = min(np.linalg.eigvalsh(f + g)[0] for f, g in blocks)
    z = np.zeros(points, dtype=complex)
    for j in range(points // 2 + 1):
        lam = np.exp(2j * pi * j / points)
        z[j] = sum(np.exp(-beta * (np.linalg.eigvals(f + lam * g) - ground)).sum()
                   for f, g in blocks)
        if 0 < j < points // 2:
            z[points - j] = np.conj(z[j])
    return np.fft.fft(z).real / points / z[0].real


def thermal(chain, ham, beta, observables):
    solved = [(s, *np.linalg.eigh(ham[np.ix_(s, s)])) for s in chain.sectors]
    ground = min(e[0] for _, e, _ in solved)
    z, total = 0.0, np.zeros(len(observables))
    for s, e, v in solved:
        w = np.exp(-beta * (e - ground))
        z += w.sum()
        for i, obs in enumerate(observables):
            total[i] += w @ np.einsum('ai,ab,bi->i', v, obs[np.ix_(s, s)], v)
    return total / z


def mean(p):
    return np.arange(len(p)) @ p


def cubic_size(p):
    return (np.arange(len(p)) ** 3.0 @ p) ** (1 / 3)


chain = Chain(4)
hyb_out = chain.out[0][0] + chain.out[1][0]
hyb = hyb_out + hyb_out.T


def impurity(u, beta):
    """Double occupancy D and h = (CT-HYB order per spin)/beta."""
    d, e_hyb = thermal(chain, chain.kin + u * chain.inter[0], beta,
                       [chain.double[0], hyb])
    return d, -e_hyb / 4


def free_green(h_one, tau, beta):
    """Green function of the first site of a quadratic chain, -beta<tau<beta."""
    e, v = np.linalg.eigh(h_one)
    sign = 1.0 if tau > 0 else -1.0
    t = tau if tau > 0 else tau + beta
    return -sign * np.sum(v[0] ** 2 * np.exp(-e * t) / (1 + np.exp(-beta * e)))


def hopping(n):
    return -HOP * (np.eye(n, k=1) + np.eye(n, k=-1))


# ---------- CT-HYB: distribution against Green-function formulas ----------
beta, u = 10.0, 4.0
ham = chain.kin + u * chain.inter[0]
p_hyb = order_distribution(chain, ham - hyb_out, hyb_out, beta)
k_hyb = mean(p_hyb)

energy, vec = np.linalg.eigh(ham)
energy = energy - energy[0]
amp = (vec.T @ chain.c[0] @ vec) ** 2
z_full = np.exp(-beta * energy).sum()


def green_tau(tau):
    return -np.exp(-(beta - tau) * energy) @ amp @ np.exp(-tau * energy) / z_full


x, wx = np.polynomial.legendre.leggauss(120)
taus, weights = beta * (x + 1) / 2, beta * wx / 2
delta_tau = np.array([HOP ** 2 * free_green(hopping(3), t, beta) for t in taus])
k_tau = 2 * beta * np.sum(weights * delta_tau *
                          np.array([green_tau(beta - t) for t in taus]))

boltz = np.exp(-beta * energy)
row, col = np.where(amp > 1e-14)
residue = amp[row, col] * (boltz[row] + boltz[col]) / z_full
gap = energy[col] - energy[row]
eb, vb = np.linalg.eigh(hopping(3))
k_freq = 2 * HOP ** 2 * beta ** 2 / 4      # sum of the 1/w^2 tail, both spins
for n in range(600):
    w = (2 * n + 1) * pi / beta
    g = np.sum(residue / (1j * w - gap))
    dl = HOP ** 2 * np.sum(vb[0] ** 2 / (1j * w - eb))
    k_freq += 2 * 2 * (-(dl * g).real - HOP ** 2 / w ** 2)
d4, h4 = impurity(u, beta)
assert abs(k_tau - k_hyb) < 1e-7
assert abs(k_freq - k_hyb) < 1e-4          # truncated frequency sum
assert abs(2 * beta * h4 - k_hyb) < 1e-7
assert p_hyb.min() > -1e-10
assert (chain.kin - np.diag(np.diag(chain.kin))).max() <= 0

# First-order weight from the isolated atom's Green function
atom = -np.cosh(u * (beta / 2 - taus) / 2) / (2 * np.cosh(beta * u / 4))
first = 2 * beta * np.sum(weights * delta_tau * atom)
assert abs(p_hyb[1] / p_hyb[0] / first - 1) < 1e-6

# ---------- CT-INT: distribution, shift and determinants ----------
def p_interaction(system, u_val, b, shift, sites):
    vertex = u_val * sum(system.inter[i] - shift ** 2 * system.one for i in sites)
    return order_distribution(system, system.kin, vertex, b)


p_half = p_interaction(chain, u, beta, 0.5, [0])
p_zero = p_interaction(chain, u, beta, 0.0, [0])
assert abs(mean(p_half) - beta * u * (0.5 - d4)) < 1e-7
assert abs(mean(p_zero) - beta * u * (0.25 - d4)) < 1e-7
assert min(p_half.min(), p_zero.min()) > -1e-10
assert np.abs(p_zero[1::2]).max() < 1e-10
rate = beta * u * 0.25
poisson = np.array([np.exp(-rate) * rate ** k / factorial(k) for k in range(128)])
assert np.abs(np.convolve(p_zero, poisson)[:128] - p_half).max() < 1e-9


def vertex_weight(times, spins, shift, u_val, b):
    k = len(times)
    m = np.array([[0.0 if i == j else
                   free_green(hopping(4), times[i] - times[j], b)
                   for j in range(k)] for i in range(k)])
    aux = np.diag(np.array(spins) * shift)
    return (-u_val / 2) ** k * np.linalg.det(m - aux) * np.linalg.det(m + aux)


b2, u2 = 4.0, 2.0
p_small = p_interaction(chain, u2, b2, 0.5, [0])
x2, w2 = np.polynomial.legendre.leggauss(40)
second = b2 / 2 * sum(b2 * wi / 2 * vertex_weight([b2 * (xi + 1) / 2, 0.0],
                                                  [s1, s2], 0.5, u2, b2)
                      for xi, wi in zip(x2, w2) for s1 in (1, -1) for s2 in (1, -1))
assert abs(p_small[2] / p_small[0] / second - 1) < 1e-7
rng = np.random.default_rng(3)
for trial in range(200):
    k = int(rng.integers(1, 9))
    assert vertex_weight(rng.uniform(0, b2, k), rng.choice([-1, 1], k),
                         0.5, u2, b2) > -1e-12

print("Energy unit: hopping t; beta in 1/t; orders are pure numbers")
print(f"Reference impurity: U = {u:.1f} t, beta = {beta:.1f} /t, bath sites = 3")
print(f"CT-HYB total order from distribution: {k_hyb:.5f}")
print(f"CT-HYB total order from tau integral: {k_tau:.5f}")
print(f"CT-HYB total order from frequency sum: {k_freq:.5f}")
print(f"Hybridization energy: {-4 * h4:.5f} t")
print(f"Double occupancy D: {d4:.5f}")
print(f"CT-INT order, delta = 1/2: {mean(p_half):.5f}")
print(f"CT-INT order, delta = 0: {mean(p_zero):.5f}")
up_out = chain.out[0][0]
p_up = order_distribution(chain, ham - up_out, up_out, beta)
assert abs(mean(p_up) - k_hyb / 2) < 1e-7
print(f"CT-HYB per spin: mean {mean(p_up):.4f}, <k^3>^(1/3) {cubic_size(p_up):.4f}")
print(f"CT-INT delta=1/2: <k^3>^(1/3) {cubic_size(p_half):.4f}")

# ---------- dependence on the number of interacting sites ----------
b_n = 5.0
print(f"Hubbard chains, all sites interacting, U = {u:.1f} t, beta = {b_n:.1f} /t")
for size in (2, 4):
    system = chain if size == 4 else Chain(size)
    p_n = p_interaction(system, u, b_n, 0.5, range(size))
    d_sum = thermal(system, system.kin + u * sum(system.inter), b_n,
                    [sum(system.double)])[0]
    assert abs(mean(p_n) - b_n * u * (size / 2 - d_sum)) < 1e-6
    ratio = mean(p_n) / (b_n * u * size)
    assert 0.25 < ratio < 0.5
    print(f"N = {size}: CT-INT order {mean(p_n):.4f}, order/(beta U N) {ratio:.4f}")

# ---------- dependence on U and limits ----------
print(f"One impurity, beta = {beta:.1f} /t; columns:")
print("U/t | D | INT delta=1/2 | INT delta=0 | HYB per spin | (INT1/2 / HYB)^3")
table = {}
for u_val in (0.5, 1.0, 2.0, 4.0, 8.0):
    d, h = impurity(u_val, beta)
    assert 0 < d < 0.25
    ki, k0, kh = beta * u_val * (0.5 - d), beta * u_val * (0.25 - d), beta * h
    table[u_val] = (ki, kh)
    print(f"{u_val:.1f} | {d:.4f} | {ki:.3f} | {k0:.3f} | {kh:.3f} | {(ki/kh)**3:.3g}")
weak = [v * (0.25 - impurity(v, b_n)[0]) for v in (0.05, 0.1)]
assert abs(weak[1] / weak[0] - 4) < 0.05
print(f"delta=0 order ratio, U = 0.1 t over 0.05 t: {weak[1] / weak[0]:.4f}")
strong_u, strong_b = 400.0, 2.0
strong = impurity(strong_u, strong_b)[1] * strong_u / HOP ** 2
assert abs(strong - 1) < 0.05
print(f"h U/t^2 at U = {strong_u:.0f} t, beta = {strong_b:.0f} /t: {strong:.4f}")

# ---------- equal matrix sizes for one impurity ----------
def crossing(b, shift):
    def difference(v):
        d, h = impurity(v, b)
        return v * (shift ** 2 + 0.25 - d) - h
    return brentq(difference, 0.2, 12.0, xtol=1e-8)


e_long, v_long = np.linalg.eigh(hopping(400))
h_band = HOP * np.sum((v_long[0] * v_long[1])[e_long < 0])
assert abs(h_band - 4 * HOP / (3 * pi)) < 1e-4
print(f"h of long free chain, T = 0: {h_band:.4f} t (4t/(3 pi) = {4*HOP/(3*pi):.4f} t)")
print(f"Quick bracket 2h to 4h: {2 * h_band:.3f} t to {4 * h_band:.3f} t")
for b in (5.0, 10.0, 20.0):
    cross_half, cross_zero = crossing(b, 0.5), crossing(b, 0.0)
    d, h = impurity(cross_half, b)
    assert 2 * h_band < cross_half < 4 * h_band
    assert cross_zero > cross_half
    print(f"beta = {b:.0f} /t: U* = {cross_half:.4f} t (delta=1/2), "
          f"{cross_zero:.4f} t (delta=0)")
    print(f"   at first U*: D = {d:.4f}, h = {h:.4f} t, order = {b * h:.3f}")

# ---------- estimated multiply-add counts per sweep for clusters ----------
def cluster_costs(n, k_int, k_spin):
    total = 2 * n * k_spin
    local = sum(comb(n, a) ** 3 for a in range(n + 1)) ** 2
    interaction = 2 * (n * k_int) ** 3
    hybridization = 2 * (n * k_spin) ** 3 + total * log2(2 * total) * local
    return interaction, hybridization


print(f"Cluster estimate, U = 8 t, beta = {beta:.0f} /t, delta = 1/2, multiply-adds")
for n in range(1, 7):
    ci, ch = cluster_costs(n, *table[8.0])
    print(f"N = {n}: CT-INT {ci:.2e}, CT-HYB {ch:.2e}")
for u_val in (2.0, 4.0, 8.0):
    costs = [cluster_costs(n, *table[u_val]) for n in range(1, 9)]
    assert costs[0][0] > costs[0][1] and costs[-1][0] < costs[-1][1]
    n_first = next(i + 1 for i, (ci, ch) in enumerate(costs) if ci < ch)
    print(f"U = {u_val:.0f} t: smallest N with CT-INT cheaper = {n_first}")

print("done: every assertion held")
```

Printed output:

```
Energy unit: hopping t; beta in 1/t; orders are pure numbers
Reference impurity: U = 4.0 t, beta = 10.0 /t, bath sites = 3
CT-HYB total order from distribution: 7.50362
CT-HYB total order from tau integral: 7.50362
CT-HYB total order from frequency sum: 7.50362
Hybridization energy: -1.50072 t
Double occupancy D: 0.12043
CT-INT order, delta = 1/2: 15.18272
CT-INT order, delta = 0: 5.18272
CT-HYB per spin: mean 3.7518, <k^3>^(1/3) 4.3455
CT-INT delta=1/2: <k^3>^(1/3) 16.3785
Hubbard chains, all sites interacting, U = 4.0 t, beta = 5.0 /t
N = 2: CT-INT order 17.2014, order/(beta U N) 0.4300
N = 4: CT-INT order 33.5293, order/(beta U N) 0.4191
One impurity, beta = 10.0 /t; columns:
U/t | D | INT delta=1/2 | INT delta=0 | HYB per spin | (INT1/2 / HYB)^3
0.5 | 0.2314 | 1.343 | 0.093 | 4.449 | 0.0275
1.0 | 0.2130 | 2.870 | 0.370 | 4.409 | 0.276
2.0 | 0.1782 | 6.435 | 1.435 | 4.257 | 3.45
4.0 | 0.1204 | 15.183 | 5.183 | 3.752 | 66.3
8.0 | 0.0531 | 35.752 | 15.752 | 2.555 | 2.74e+03
delta=0 order ratio, U = 0.1 t over 0.05 t: 3.9997
h U/t^2 at U = 400 t, beta = 2 /t: 1.0069
h of long free chain, T = 0: 0.4244 t (4t/(3 pi) = 0.4244 t)
Quick bracket 2h to 4h: 0.849 t to 1.698 t
beta = 5 /t: U* = 1.3552 t (delta=1/2), 3.0904 t (delta=0)
   at first U*: D = 0.1947, h = 0.4137 t, order = 2.068
beta = 10 /t: U* = 1.4387 t (delta=1/2), 3.4185 t (delta=0)
   at first U*: D = 0.1974, h = 0.4354 t, order = 4.354
beta = 20 /t: U* = 1.4433 t (delta=1/2), 3.4492 t (delta=0)
   at first U*: D = 0.1975, h = 0.4366 t, order = 8.731
Cluster estimate, U = 8 t, beta = 10 /t, delta = 1/2, multiply-adds
N = 1: CT-INT 9.14e+04, CT-HYB 1.02e+02
N = 2: CT-INT 7.31e+05, CT-HYB 4.72e+03
N = 3: CT-INT 2.47e+06, CT-HYB 2.38e+05
N = 4: CT-INT 5.85e+06, CT-HYB 1.31e+07
N = 5: CT-INT 1.14e+07, CT-HYB 7.35e+08
N = 6: CT-INT 1.97e+07, CT-HYB 4.20e+10
U = 2 t: smallest N with CT-INT cheaper = 2
U = 4 t: smallest N with CT-INT cheaper = 3
U = 8 t: smallest N with CT-INT cheaper = 4
done: every assertion held
```
